Field for unit Bloch phase per scattering time in wide-gap devices

Without a clear criterion for when the periodicity of a band affects transport, the same semiconductor can be assigned very different threshold fields. With the scattering time inferred from a low-field mobility of 1000 cm²/Vs, the Bloch condition appears to be met at 0.11 MV/cm. With a hot-electron scattering time of 10 fs and the demand that a whole oscillation fit into that time, the answer is 7.95 MV/cm. The first number uses a scattering time that does not apply at high field, and the second answers a different question. The field at which the Bloch angular frequency times the scattering time reaches one lies between them.

**Back-of-envelope estimate**

Let e be the positive elementary charge, F the magnitude of a uniform field, d the spatial period along it and τ the scattering time. Measure the wavevector k along the force on the electron. The force eF changes the crystal momentum ħk, so in a time τ

δk = eFτ/ħ.

The band repeats when k advances by 2π/d, so the phase that measures progress through it is kd. Its change in one scattering time is

d δk = eFdτ/ħ.

The rate of change of this phase is the Bloch angular frequency,

ω_B = eFd/ħ,

and ω_Bτ = 1 means one radian of phase per scattering time. Solving for the field gives

F₁ = ħ/(edτ).

For d = 0.52 nm and τ = 10 fs, with ħ = 0.658 eV fs,

F₁ = 0.658 eV fs / (e × 0.52 nm × 10 fs) = 0.1266 V/nm.

Since 0.1 V/nm is 1 MV/cm, F₁ = 1.27 MV/cm, or about 1.3 MV/cm. The estimate is inversely proportional to τ: 5 fs would give 2.5 MV/cm and 20 fs would give 0.63 MV/cm. A scattering time known to within a factor of two fixes the threshold no better than that.

Multiplying F₁ by ed gives the same condition in energy:

eF₁d = ħ/τ = 65.8 meV.

The energy dropped over one period equals the energy scale set by the finite lifetime. Neither the effective mass nor the band width has entered.

**Why the phase advances at this rate**

The acceleration law follows from translation symmetry. Let x increase along the force, so that the Hamiltonian is

H = H₀ − eFx,

where H₀ has period d. Define the translation operator T by (Tψ)(x) = ψ(x − d). It commutes with H₀. Acting on xψ it gives (x − d)ψ(x − d), so Tx = (x − d)T, and therefore

xT − Tx = dT,
[H, T] = −eF(xT − Tx) = −eFd T.

The equation of motion for an expectation value is then

d⟨T⟩/dt = (i/ħ)⟨[H, T]⟩ = −i(eFd/ħ)⟨T⟩.

Its solution is ⟨T⟩ = ⟨T⟩₀ exp(−iω_Bt). On a Bloch state T has the eigenvalue exp(−ikd), so kd grows at the rate ω_B. This holds without scattering for any H₀ of period d, however many bands it has. A single isolated band is needed for the next inference: that energy and velocity also return after

T_B = 2π/ω_B = 2πħ/(eFd).

At F₁ this time is 2πτ = 62.8 fs. A direct quantum calculation gives the same value. In it a Gaussian packet, with a position spread of 6 sites, moves on a chain of 241 sites with nearest-neighbour hopping and an energy step of 65.8 meV per site. Its centre returns after 62.83 fs.

**Derivation with scattering**

To see what happens at ω_Bτ = 1, take a band that is a cosine along the field,

E(k) = (Δ/2)(1 − cos kd),

where Δ is its full width. For small k this becomes Δd²k²/4. Equating it to ħ²k²/(2m) gives

Δ = 2ħ²/(md²).

The velocity is

v(k) = (1/ħ) dE/dk = v_max sin kd, with v_max = Δd/(2ħ).

Assume that collisions return the distribution f(k) to its equilibrium form f₀(k) at the constant rate 1/τ. The Boltzmann equation for a spatially uniform system is

∂f/∂t + (eF/ħ) ∂f/∂k = −(f − f₀)/τ.

Normalise both distributions to one over the Brillouin zone, and define A as the average of exp(ikd) over f, and A₀ as its average over f₀. Multiply the equation by exp(ikd) and integrate over the zone. Integration by parts gives

∫ exp(ikd) (∂f/∂k) dk = −id A,

because the boundary term vanishes for periodic functions. Hence

dA/dt − iω_BA = −(A − A₀)/τ.

In the steady state the time derivative is zero. With x = ω_Bτ from here on,

A(1 − ix) = A₀,
A = A₀(1 + ix)/(1 + x²).

The equilibrium distribution is even in k, so A₀ is real; call it r. The real and imaginary parts of A give

⟨cos kd⟩ = r/(1 + x²),
⟨sin kd⟩ = rx/(1 + x²).

The drift velocity is therefore

v_d = v_max r x/(1 + x²).

For non-degenerate electrons f₀ is proportional to exp[−E(k)/(k_BT)], and so to exp(b cos kd) with b = Δ/(2k_BT). Averaging cos kd with this weight gives r = I₁(b)/I₀(b), a ratio of modified Bessel functions.

The position of the maximum follows from

d/dx [x/(1 + x²)] = [(1 + x²) − 2x²]/(1 + x²)² = (1 − x²)/(1 + x²)².

The derivative changes sign at x = 1. In this model F₁ is thus the field of peak drift velocity, above which the differential mobility is negative. Temperature changes the height through r but not the position, provided that τ is held fixed. A finite-difference solution of the Boltzmann equation at 300, 500 and 5000 K puts the maximum within 0.001 of x = 1.

**Weak and strong fields**

For x much smaller than one, v_d ≈ v_max r x. Inserting v_max, x and Δ gives

v_d ≈ r (Δd/2ħ)(eFdτ/ħ) = r (Δd²/2ħ²) eFτ = r eτF/m.

This is the usual mobility eτ/m, apart from the factor r, which accounts for thermal occupation of the non-parabolic part of the band.

For x much larger than one, v_d ≈ v_max r/x, so the velocity falls as 1/F. The energy balance shows why. The mean energy gained above equilibrium is

δE = (Δ/2)(r − ⟨cos kd⟩) = (Δ/2) r x²/(1 + x²).

The energy supplied by the field in a time τ is

eFv_dτ = eFτ (Δd/2ħ) r x/(1 + x²) = (Δ/2) r x²/(1 + x²),

where eFdτ/ħ = x was used. The two agree, as they must when all energy is lost at the rate δE/τ. A band of finite width can hold only a limited energy gain, which tends to rΔ/2. The power eFv_d then saturates, and the velocity must fall as the field rises.

**What the threshold does not mean**

The probability of a free flight longer than t is exp(−t/τ). For a whole Bloch cycle, t = 2π/ω_B, so

P_cycle = exp(−2π/x).

At F₁ this is 0.19 %. To make the cycle time equal to τ, x must be 2π, which needs 7.95 MV/cm; even there the surviving fraction is 1/e. The velocity peak needs only enough phase advance for electrons to sample the falling part of the velocity curve.

The response to a suddenly applied field shows the same distinction. Start from equilibrium, A(0) = r. The time-dependent equation for A has the solution

A(t) = r/(1 − ix) + [r − r/(1 − ix)] exp(iω_Bt − t/τ).

The bracket is −irx/(1 − ix) = r(x² − ix)/(1 + x²). Taking the imaginary part of A(t) and multiplying by v_max gives

v_d(t) = [v_max r/(1 + x²)] {x + exp(−t/τ)[x² sin ω_Bt − x cos ω_Bt]}.

At x = 1, where ω_Bt = t/τ, the expression in braces is

1 + exp(−t/τ)[sin(t/τ) − cos(t/τ)].

Its derivative with respect to t/τ is 2 exp(−t/τ) cos(t/τ), so the first maximum comes at t = πτ/2, where the velocity exceeds its steady value by the fraction exp(−π/2). One full cycle later the excess has fallen to a fraction exp(−2π), or 0.19 %, of that first value. The response is one overshoot followed by almost no ringing.

**Numbers for a gallium nitride regime**

The period 0.52 nm is roughly the length c of the hexagonal cell of wurtzite gallium nitride. Take the field along that axis, an electron mass of 0.2 free-electron masses and a temperature of 300 K. The cosine model then has Δ = 2.82 eV and v_max = 1.11 × 10⁸ cm/s. With r = 0.991, the peak velocity is

v_d = 1.11 × 10⁸ cm/s × 0.991/2 ≈ 5.5 × 10⁷ cm/s,

and the energy gain at the peak is

δE = (2.82 eV/2) × 0.991/2 ≈ 0.70 eV.

Without scattering, an electron starting at the band bottom would swing through a distance fixed by energy conservation:

Δ/(eF₁) = 2.82 eV/(0.1266 eV/nm) ≈ 22 nm.

That is many periods of the crystal, but the swing takes half a cycle, or πτ, and most electrons scatter before completing it.

**A screw axis doubles the threshold**

The wurtzite structure has a symmetry that the simple estimate misses. A shift by c/2 along the axis, combined with a half-turn about a line parallel to it that runs through the open channels between the atom columns, maps the crystal onto itself. Let S be the corresponding operator. It commutes with H₀ and shifts the position along the axis by c/2. The earlier commutator argument therefore applies with c/2 in place of d:

d⟨S⟩/dt = −i(eFc/2ħ)⟨S⟩.

With spin-orbit coupling neglected, S² is a translation by c. For states with no wavevector across the axis, the eigenvalues of S are therefore ±exp(−ikc/2). When k advances by 2π/c, each eigenvalue changes sign. An electron following its eigenvalue continuously thus arrives on the other member of a pair of bands, which meet at the zone face. It needs an advance of 4π/c to return. The effective period is c/2, and for the same 10 fs

F₁(c/2) = 2 × 1.266 MV/cm ≈ 2.5 MV/cm.

A chain with two sites per cell, each carrying an s orbital and a p orbital directed across the axis, illustrates this. The s–p mixing is 0.5 eV, with opposite signs on the two sites, as the half-turn requires. Driven with eFc = 65.8 meV, the electron starts at −1.443 eV, reaches 1.292 eV after an advance of 2π/c, and is back at −1.443 eV after 4π/c. When the site energies are shifted by +0.5 and −0.5 eV, the screw symmetry is lost and a gap opens at the zone face. The energy then starts at −1.531 eV and has already returned to that value after 2π/c. The figure of 1.3 MV/cm thus belongs to an isolated band whose true repeat distance is 0.52 nm.

**When tunnelling matters**

The electron may also leave its band by tunnelling. Near a gap E_g, model two bands by energies ±½√(E_g² + 4ħ²u²k²), where u is the speed they would have without the gap. Their separation expands as

E_g + 2ħ²u²k²/E_g.

Matching the second term to ħ²k²/(2m_r), with m_r the reduced mass of electron and hole, gives u = ½√(E_g/m_r).

The tunnelling exponent comes from continuing k to imaginary values, k = iκ, up to the point κ₀ = E_g/(2ħu) where the separation vanishes. Since dt = ħ dk/(eF), the amplitude is reduced by the exponent

(1/eF) ∫₀^κ₀ √(E_g² − 4ħ²u²κ²) dκ = (1/eF)(π/4)E_gκ₀ = πE_g²/(8ħueF).

The integral is a quarter of an ellipse with semi-axes E_g and κ₀. The probability is the square of the amplitude:

P = exp[−πE_g²/(4ħueF)].

This argument fixes the exponent but not the prefactor, which is one in the Landau–Zener result for this model. Direct integration of the two-band Schrödinger equation at 80 and 150 MV/cm, with the gap and masses used here, agrees with P to within 0.003 in probability.

For a gap of 3.4 eV and a hole mass of one free-electron mass, m/m_r = 1.2. From the cosine band, ħ²/m = Δd²/2 ≈ 0.381 eV nm², so

ħu = ½√(3.4 × 1.2 × 0.381) eV nm ≈ 0.623 eV nm.

The exponent at F₁ is then π × 3.4²/(4 × 0.623 × 0.1266) ≈ 115, and tunnelling from the valence band is negligible in this uniform-field model. The hole mass depends on band and direction: for a field along c, the valence band that couples to the conduction band is the one with p orbitals along c, which is light in that direction, roughly 0.15 to 0.2 free-electron masses. Those masses lower the exponent to between 82 and 89 at F₁, and to about 33 at 3.3 MV/cm, so the conclusion is unchanged.

Gaps between conduction bands can be much smaller. Setting the exponent to one and taking u = v_max as a rough speed gives

E_g = √(4ħv_maxeF₁/π) = √(2ΔeF₁d/π) ≈ 0.34 eV.

At that speed, a gap of this size on the electron's path is crossed with probability 1/e, and a smaller one more readily. A cosine band of period c/2 and the same mass has twice this speed at the zone face, which raises the gap for the same probability to about 0.49 eV at 1.27 MV/cm, and to about 0.69 eV at that band's own threshold of 2.5 MV/cm. That band would be four times as wide, 11.3 eV, so these figures show the effect of speed and field in the cosine model and are not values for gallium nitride. When a gap at the zone face, like the one opened by unequal sites in the chain above, is near the size that gives 1/e, the electron divides between the two bands, and neither c nor c/2 by itself describes its motion. With the screw axis intact the pair of bands meets at the zone face, and a small gap elsewhere on the path instead lets part of the electron pass into a further band. A much smaller gap is crossed almost every time, as if it were absent.

**Comparison with real devices**

Rough typical values for gallium nitride are a low-field mobility of 1000 cm²/Vs and a breakdown field of 3.3 MV/cm. The model's mobility for 10 fs is only 88 cm²/Vs, far below the typical value, so 10 fs can stand only for strongly heated electrons. The low-field mobility corresponds to τ = mμ/e = 114 fs, the source of the misleading 0.11 MV/cm. The velocity peak in real gallium nitride lies at roughly 0.2 MV/cm, well below F₁. Departure from a parabolic band and transfer to heavier states can produce a peak at such fields. F₁ should not be used to predict it. The assumption of an isolated band with period c is also broken, which moves the estimate from 1.3 to 2.5 MV/cm, or from 0.38 to 0.77 of the breakdown field. At breakdown, with period c/2 and 10 fs, ω_Bτ is 1.3 and 0.81 % of flights would last a full cycle. Sustained Bloch oscillation is therefore not expected under these conditions.

The single rate 1/τ has a further limit: it makes collisions restore the energy as fast as the momentum. At F₁ the model electron takes up eF₁v_d ≈ 70 meV/fs, whereas emitting one polar phonon of 92 meV every 10 fs removes at most 9.2 meV/fs. Polar phonons deflect fast electrons mostly through small angles, so if they acted alone, momentum would relax more slowly than the phonons are emitted. Keeping 10 fs for both times assumes that other collisions, which remove little energy, help to randomise the direction. If momentum then relaxes in τ but energy in a longer time τ_E, the steady equations become

⟨cos kd⟩ = r − ω_Bτ_E⟨sin kd⟩,
⟨sin kd⟩ = ω_Bτ⟨cos kd⟩.

They give ⟨sin kd⟩ = rω_Bτ/(1 + ω_B²ττ_E), so the velocity peak moves to ω_B√(ττ_E) = 1. The energy gain at the peak is still 0.70 eV. Removing it at 9.2 meV/fs takes τ_E ≈ 76 fs. If τ_E had this value at every field, the peak of the period-c model would lie at about 0.46 MV/cm. If the loss rate is fixed instead, a smaller energy gain is removed sooner, so τ_E is shorter at lower fields and the peak lies below 0.46 MV/cm. F₁ remains the field at which ω_Bτ = 1, but the velocity and energy gain calculated there belong to the one-rate model.

Temperature enters mainly through τ. If hot electrons scatter by emitting and absorbing polar phonons, and their energy is well above the phonon energy of 92 meV, the two rates are roughly proportional to N + 1 and N, where N is the thermal phonon number. The total scales as 2N + 1. If the momentum relaxation rate follows the same scaling and τ is 10 fs at 300 K, then τ is about 8.3 fs at 500 K and F₁, with period c, rises to 1.5 MV/cm.

Self-heating can supply such a temperature rise. For a density n = 10¹⁷ cm⁻³ and a heat capacity C = 2.6 J/(cm³ K), the one-rate model gives a heating rate at F₁ of

neF₁v_d/C ≈ 0.43 K/ps,

if all the power reaches the lattice and none is carried away. A rise of 200 K would then take about half a nanosecond. If phonon emission removes at most 9.2 meV/fs per electron, as estimated above, the heating rate is at most 0.057 K/ps and the same rise takes at least 3.5 ns. A measurement at a known temperature needs pulses much shorter than the heating time, or a lower density. At this density the electrons fill 0.045 of the effective density of states at 300 K, so the non-degenerate form of f₀ is adequate.

The largest uncertainties are the hot-electron scattering time and the band path. The band path can change the threshold by a factor of two, and the scattering time by at least as much. The remaining values are listed in the numerical output.

Computed values

```
Inputs (material values rough, GaN regime)
period d: 0.52 nm
scattering time: 10.0 fs
electron mass: 0.20 m0
hole mass: 1.00 m0
band gap: 3.4 eV
phonon energy: 92 meV
breakdown field: 3.3 MV/cm
low-field mobility: 1000 cm2/Vs
electron density: 1.0e+17 cm^-3
heat capacity: 2.6 J/(cm3 K)
room temperature: 300 K
hot operation: 500 K
Threshold and its meaning
hbar: 0.658212 eV fs
F1, w*tau = 1: 1.266 MV/cm
F1 in SI: 1.266e+08 V/m
F1 for tau = 5 fs: 2.532 MV/cm
F1 for tau = 20 fs: 0.633 MV/cm
e*F1*d: 65.8 meV
thermal energy 300 K: 25.9 meV
Bloch cycle from chain: 62.83 fs
full cycles survived at F1: 0.187 %
field for mean flight = cycle: 7.95 MV/cm
Cosine-band model at F1, 300 K
band width: 2.82 eV
full spatial swing: 22.3 nm
thermal factor r: 0.9908
band maximum velocity: 1.11e+08 cm/s
peak drift velocity: 5.51e+07 cm/s
mean energy gain: 0.698 eV
model mobility e*tau/m: 87.9 cm2/Vs
Neglected effects
screw chain energy, start: -1.443 eV
screw chain, k moved 2pi/c: 1.292 eV
screw chain, k moved 4pi/c: -1.443 eV
unequal sites, start: -1.531 eV
unequal sites, moved 2pi/c: -1.531 eV
threshold with period c/2: 2.532 MV/cm
F1 / breakdown field: 0.38
screw threshold / breakdown: 0.77
w*tau at breakdown, period c: 2.61
w*tau at breakdown, c/2: 1.30
cycles survived there, c/2: 0.81 %
tunnel exponent at F1: 115
gap crossed with P = 1/e: 0.34 eV
density / effective states: 0.045
lattice heating rate: 0.43 K/ps
scaled tau at 500 K: 8.35 fs
F1 at 500 K: 1.52 MV/cm
tau from low-field mobility: 114 fs
F1 with that tau: 0.111 MV/cm
```
